# Multiphonon Decay Across a 3000 cm⁻¹ Gap in Three Hosts: a program that tests the result

```python
"""Multiphonon decay of a rare-earth level across a fixed energy gap.

Result under test:
    W(T) = C exp(-alpha*gap) (1+n)^p,   alpha = ln(1/eps)/E_max
C     : rate prefactor (1/s)
eps   : reduction of the rate per additional phonon
E_max : highest phonon energy of the host (cm^-1)
p     : smallest integer with p*E_max >= gap
n     : Bose occupation of a phonon of energy gap/p
The thermal factor is tested by explicit Bose sums and by diagonalizing
a displaced oscillator with Huang-Rhys factor S. Yields are tested by
propagating the rate equations. The parameters are round model values.
"""
import math
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq

K_CM = constants.k / (constants.h * constants.c * 100.0)
GAP = 3000.0
HOSTS = (350.0, 550.0, 1100.0)
C = 1.0e10
EPS = 0.05
W_RAD = 1.0e3
S = 0.05
T_ROOM, T_HOT = 300.0, 600.0


def occupation(energy, temperature):
    return 1.0 / math.expm1(energy / (K_CM * temperature))


def cold_rate(gap, e_max, eps=EPS):
    alpha = math.log(1.0 / eps) / e_max
    return C * math.exp(-alpha * gap)


def bose_averages(energy, temperature, p):
    """Averages of squared matrix elements for adding/removing p quanta."""
    x = math.exp(-energy / (K_CM * temperature))
    up = down = 0.0
    for m in range(400):
        weight = (1.0 - x) * x**m
        up += weight * math.perm(m + p, p)
        down += weight * math.perm(m, p)
    return up, down


# Displaced oscillator in the basis of the undisplaced one
SIZE = 80
ladder = np.diag(np.sqrt(np.arange(1, SIZE)), 1)
hamiltonian = np.diag(np.arange(SIZE, dtype=float))
hamiltonian += math.sqrt(S) * (ladder + ladder.T)
_, vectors = np.linalg.eigh(hamiltonian)
overlap2 = vectors**2

# Zero-temperature weights: the reduction per phonon is not constant
step_ratio = {}
for order in range(3, 9):
    step_ratio[order] = overlap2[0, order + 1] / overlap2[0, order]
    assert abs(step_ratio[order] * (order + 1) / S - 1.0) < 1e-3


def oscillator_thermal_factor(energy, temperature, p):
    x = math.exp(-energy / (K_CM * temperature))
    total = sum((1.0 - x) * x**m * overlap2[m, m + p] for m in range(40))
    return total / overlap2[0, p]


def propagated_yield(w_nonrad):
    """Populations: upper level, decayed by photon, decayed by phonons."""
    total = W_RAD + w_nonrad
    generator = np.array([[-total, 0.0, 0.0],
                          [W_RAD, 0.0, 0.0],
                          [w_nonrad, 0.0, 0.0]])
    final = expm(generator * (40.0 / total)) @ np.array([1.0, 0.0, 0.0])
    return final[1]


print(f"gap = {GAP:.0f} cm^-1")
print(f"C = {C:.1e} s^-1, eps = {EPS}")
print(f"radiative rate = {W_RAD:.1e} s^-1")
print(f"kT at {T_ROOM:.0f} K = {K_CM * T_ROOM:.2f} cm^-1")
print(f"kT at {T_HOT:.0f} K = {K_CM * T_HOT:.2f} cm^-1")
print(f"up/down ratio at {T_ROOM:.0f} K = "
      f"{math.exp(-GAP / (K_CM * T_ROOM)):.3e}")
print(f"oscillator S = {S}")
print(f"oscillator weight ratio 3->4 = {step_ratio[3]:.5f}")
print(f"oscillator weight ratio 8->9 = {step_ratio[8]:.5f}")
p_cross = math.log(C / W_RAD) / math.log(1.0 / EPS)
print(f"crossover gap in phonons = {p_cross:.3f}")

for e_max in HOSTS:
    q = GAP / e_max
    p = math.ceil(q)
    e_p = GAP / p
    w_cold = cold_rate(GAP, e_max)
    factors = {}
    for temperature in (T_ROOM, T_HOT):
        n = occupation(e_p, temperature)
        factors[temperature] = (1.0 + n)**p
        up, down = bose_averages(e_p, temperature, p)
        # Explicit sums against the closed thermal factor
        assert abs(up / math.factorial(p) / factors[temperature] - 1) < 1e-9
        # Detailed balance from the two independent sums
        boltzmann = math.exp(-GAP / (K_CM * temperature))
        assert abs(down / up / boltzmann - 1.0) < 1e-9
        # Finite coupling lowers the simple factor by about exp(-2nS)
        full = oscillator_thermal_factor(e_p, temperature, p)
        predicted = factors[temperature] * math.exp(-2.0 * n * S)
        # Tolerance covers the neglected terms of order S^2
        assert abs(full / predicted - 1.0) < 2e-3

    n_room = occupation(e_p, T_ROOM)
    full_room = oscillator_thermal_factor(e_p, T_ROOM, p)
    w_room = w_cold * factors[T_ROOM]
    w_hot = w_cold * factors[T_HOT]
    light_yield = W_RAD / (W_RAD + w_room)
    assert abs(propagated_yield(w_room) / light_yield - 1.0) < 1e-8

    crossover = brentq(
        lambda g: math.log(cold_rate(g, e_max) / W_RAD), 1.0, 2.0e4)
    assert abs(crossover / (p_cross * e_max) - 1.0) < 1e-9

    shortcut = (1.0 + occupation(e_max, T_ROOM))**q
    doubled = cold_rate(GAP, e_max, 2.0 * EPS) / w_cold
    alpha = math.log(1.0 / EPS) / e_max

    print(f"HOST {e_max:.0f} cm^-1: q = {q:.3f}, p = {p}")
    print(f" E_p = {e_p:.1f} cm^-1, alpha = {alpha:.4e} cm")
    print(f" W(0 K) = {w_cold:.3e} s^-1")
    print(f" W(0 K) with integer p = {C * EPS**p:.3e} s^-1")
    print(f" n(300 K) = {n_room:.5f}")
    print(f" (1+n)^p: 300 K {factors[T_ROOM]:.4f}, "
          f"600 K {factors[T_HOT]:.4f}")
    print(f" shortcut factor 300 K = {shortcut:.4f}")
    print(f" oscillator factor 300 K = {full_room:.4f}")
    print(f" W(300 K) = {w_room:.3e} s^-1")
    print(f" W(600 K) = {w_hot:.3e} s^-1")
    print(f" multiphonon lifetime 300 K = {1.0 / w_room:.3e} s")
    print(f" radiative yield 300 K = {light_yield:.3e}")
    print(f" crossover gap 0 K = {crossover:.0f} cm^-1")
    print(f" W(0 K) multiplier, eps doubled = {doubled:.2f}")

print("checks complete")
```

Running it gives:

```
gap = 3000 cm^-1
C = 1.0e+10 s^-1, eps = 0.05
radiative rate = 1.0e+03 s^-1
kT at 300 K = 208.51 cm^-1
kT at 600 K = 417.02 cm^-1
up/down ratio at 300 K = 5.642e-07
oscillator S = 0.05
oscillator weight ratio 3->4 = 0.01250
oscillator weight ratio 8->9 = 0.00556
crossover gap in phonons = 5.380
HOST 350 cm^-1: q = 8.571, p = 9
 E_p = 333.3 cm^-1, alpha = 8.5592e-03 cm
 W(0 K) = 7.052e-02 s^-1
 W(0 K) with integer p = 1.953e-02 s^-1
 n(300 K) = 0.25340
 (1+n)^p: 300 K 7.6351, 600 K 215.8432
 shortcut factor 300 K = 5.8750
 oscillator factor 300 K = 7.4446
 W(300 K) = 5.384e-01 s^-1
 W(600 K) = 1.522e+01 s^-1
 multiphonon lifetime 300 K = 1.857e+00 s
 radiative yield 300 K = 9.995e-01
 crossover gap 0 K = 1883 cm^-1
 W(0 K) multiplier, eps doubled = 380.41
HOST 550 cm^-1: q = 5.455, p = 6
 E_p = 500.0 cm^-1, alpha = 5.4468e-03 cm
 W(0 K) = 8.007e+02 s^-1
 W(0 K) with integer p = 1.563e+02 s^-1
 n(300 K) = 0.09999
 (1+n)^p: 300 K 1.7715, 600 K 8.6101
 shortcut factor 300 K = 1.4990
 oscillator factor 300 K = 1.7539
 W(300 K) = 1.418e+03 s^-1
 W(600 K) = 6.894e+03 s^-1
 multiphonon lifetime 300 K = 7.050e-04 s
 radiative yield 300 K = 4.135e-01
 crossover gap 0 K = 2959 cm^-1
 W(0 K) multiplier, eps doubled = 43.85
HOST 1100 cm^-1: q = 2.727, p = 3
 E_p = 1000.0 cm^-1, alpha = 2.7234e-03 cm
 W(0 K) = 2.830e+06 s^-1
 W(0 K) with integer p = 1.250e+06 s^-1
 n(300 K) = 0.00833
 (1+n)^p: 300 K 1.0252, 600 K 1.3310
 shortcut factor 300 K = 1.0141
 oscillator factor 300 K = 1.0244
 W(300 K) = 2.901e+06 s^-1
 W(600 K) = 3.766e+06 s^-1
 multiphonon lifetime 300 K = 3.447e-07 s
 radiative yield 300 K = 3.446e-04
 crossover gap 0 K = 5918 cm^-1
 W(0 K) multiplier, eps doubled = 6.62
checks complete
```
